# Interface Dipole Lattices: Uniform Potential Step and Decaying Lateral Variation: test program

```python
"""
Result under test: identical normal dipoles on a square lattice at a flat
dielectric interface give a uniform potential step S plus lateral harmonics
proportional to exp(-G |z|). The smallest nonzero G is 2 pi / a.

z < 0: barrier, permittivity EPS_BAR; z > 0: low-k film, permittivity EPS_LOW.
Each dipole is +Q at z = H_LOW and -Q at z = -H_BAR, with Q in units of e.
A is the lattice spacing. Lengths are in nm and potentials in V.
COULOMB = e/(4 pi eps0) in V nm. W = EPS_BAR/(EPS_BAR + EPS_LOW).
The point-dipole harmonic amplitude in the low-k film is W*S.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
A = 0.5
Q = 0.2
H_BAR = 0.05
H_LOW = 0.05
EPS_BAR = 5.0
EPS_LOW = 3.0
TEMPERATURE = 300.0
BETA = (EPS_LOW - EPS_BAR) / (EPS_LOW + EPS_BAR)
W = EPS_BAR / (EPS_BAR + EPS_LOW)
G1 = 2 * np.pi / A


def uniform_step(eps_low=EPS_LOW):
    return 4 * np.pi * COULOMB * Q / A**2 * (H_BAR / EPS_BAR + H_LOW / eps_low)


S = uniform_step()


def pair_potential(x, y, z, shrink=1.0):
    """One charge pair with its dielectric images, outside the pair.
    Shrinking the pair raises its charge so that its dipole stays fixed."""
    q, hb, hl = Q / shrink, H_BAR * shrink, H_LOW * shrink
    if z > 0:
        sources = [(q / EPS_LOW, hl), (q * BETA / EPS_LOW, -hl),
                   (-2 * q / (EPS_BAR + EPS_LOW), -hb)]
    else:
        sources = [(2 * q / (EPS_BAR + EPS_LOW), hl), (-q / EPS_BAR, -hb),
                   (q * BETA / EPS_BAR, hb)]
    rho2 = x**2 + y**2
    return COULOMB * sum(c / np.sqrt(rho2 + (z - h)**2) for c, h in sources)


def lattice_sum(x, y, z, shrink=1.0):
    """Real-space sum; tails in 1/L and 1/L^3 are removed by extrapolation."""
    n_max = 400
    sites = A * np.arange(-n_max, n_max + 1)
    terms = pair_potential(x - sites[:, None], y - sites[None, :], z, shrink)
    rows, sums = [], []
    for n in (100, 200, 400):
        cut = slice(n_max - n, n_max + n + 1)
        ratio = 100.0 / (n + 0.5)
        rows.append([1.0, ratio, ratio**3])
        sums.append(terms[cut, cut].sum())
    return np.linalg.solve(np.array(rows), np.array(sums))[0]


def harmonic(G, z):
    """Derived Fourier amplitude for the finite charge pair."""
    front = 2 * np.pi * COULOMB * Q / (A**2 * G)
    if z > 0:
        bracket = ((np.exp(G * H_LOW) + BETA * np.exp(-G * H_LOW)) / EPS_LOW
                   - 2 * np.exp(-G * H_BAR) / (EPS_BAR + EPS_LOW))
    else:
        bracket = (2 * np.exp(-G * H_LOW) / (EPS_BAR + EPS_LOW)
                   - (np.exp(G * H_BAR) - BETA * np.exp(-G * H_BAR)) / EPS_BAR)
    return front * bracket * np.exp(-G * abs(z))


def fourier_potential(x, y, z, point=False):
    mean = W * S if z > 0 else -(1 - W) * S
    total = mean
    for m in range(-10, 11):
        for n in range(-10, 11):
            if m or n:
                G = G1 * np.hypot(m, n)
                amp = mean * np.exp(-G * abs(z)) if point else harmonic(G, z)
                total += amp * np.cos(G1 * (m * x + n * y))
    return total


def solve_poisson(G, depth, height, dz, eps_z=EPS_LOW, eps_par=EPS_LOW):
    """Finite-difference solution of one lateral harmonic, zero at both ends."""
    origin = round(depth / dz)
    z = dz * np.arange(-origin, round(height / dz) + 1)
    face = np.where(z[:-1] + dz / 2 > 0, eps_z, EPS_BAR)
    par = np.where(np.arange(z.size) > origin, eps_par, EPS_BAR).astype(float)
    par[origin] = (eps_par + EPS_BAR) / 2
    source = np.zeros(z.size)
    strength = 4 * np.pi * COULOMB * Q / (A**2 * dz)
    source[origin + round(H_LOW / dz)] += strength
    source[origin - round(H_BAR / dz)] -= strength
    band = np.zeros((3, z.size - 2))
    band[1] = (face[:-1] + face[1:]) / dz**2 + G**2 * par[1:-1]
    band[0, 1:] = -face[1:-1] / dz**2
    band[2, :-1] = -face[1:-1] / dz**2
    phi = np.zeros(z.size)
    phi[1:-1] = solve_banded((1, 1), band, source[1:-1])
    return z, phi


# Direct lattice sums against the Fourier result, on both sides.
fourier_error = 0.0
for x, y, z in [(0, 0, .25), (.13, .07, .3), (.25, 0, .4),
                (.25, .25, -.25), (.11, .19, -.35)]:
    direct = lattice_sum(x, y, z)
    fourier_error = max(fourier_error, abs(direct - fourier_potential(x, y, z)))
    point_direct = lattice_sum(x, y, z, shrink=0.01)
    assert abs(point_direct - fourier_potential(x, y, z, True)) < 2e-4 * S
assert fourier_error < 1e-6 * S
far_step = lattice_sum(.1, .2, 1.5) - lattice_sum(.1, .2, -1.5)
assert abs(far_step / S - 1) < 1e-6

# Matching at the interface from a differential-equation solution.
z_grid, phi_grid = solve_poisson(G1, 1.5, 1.5, 0.0005)
for z in (0.3, 0.5, -0.3, -0.5):
    numerical = phi_grid[np.argmin(abs(z_grid - z))]
    assert abs(numerical / harmonic(G1, z) - 1) < 2e-4

# Corrugation between atop and hollow sites, and its decay.
heights = (0.25, 0.5, 1.0)
direct_corr = [lattice_sum(0, 0, z) - lattice_sum(A/2, A/2, z) for z in heights]
leading_corr = [8 * harmonic(G1, z) for z in heights]
for direct, leading in zip(direct_corr[1:], leading_corr[1:]):
    assert abs(direct / leading - 1) < 3e-3
decay_rate = np.log(direct_corr[1] / direct_corr[2]) / 0.5
assert abs(decay_rate / G1 - 1) < 1e-3
bridge = [lattice_sum(A/2, 0, z) - W * S for z in (0.5, 0.75)]
assert bridge[0] < 0 and bridge[1] < 0
bridge_rate = np.log(bridge[0] / bridge[1]) / 0.25
# The next harmonic still contributes a few percent at the lower height.
assert abs(bridge_rate / (np.sqrt(2) * G1) - 1) < 0.015
extent_factor = harmonic(G1, 0.5) / (W * S * np.exp(-G1 * 0.5))

thermal = const.k * TEMPERATURE / const.e
z_thermal = np.log(8 * W * S * extent_factor / thermal) / G1
thermal_direct = lattice_sum(0, 0, z_thermal) - lattice_sum(A/2, A/2, z_thermal)
assert abs(thermal_direct / thermal - 1) < 0.02

# Vacancies and lateral displacements, sampled independently.
rng = np.random.default_rng(7)
Z_TEST, MISSING, JITTER, SAMPLES = 1.0, 0.05, 0.05, 4000
site_line = A * np.arange(-30, 31)
sx, sy = [g.ravel() for g in np.meshgrid(site_line, site_line)]
single = pair_potential(sx, sy, Z_TEST)
vacancy_values, jitter_values = [], []
for _ in range(SAMPLES):
    vacancy_values.append(single[rng.random(sx.size) >= MISSING].sum())
    dx, dy = rng.normal(0, JITTER, (2, sx.size))
    jitter_values.append(pair_potential(sx + dx, sy + dy, Z_TEST).sum())
vacancy_mc, jitter_mc = np.std(vacancy_values), np.std(jitter_values)
vacancy_rms = W * S * A / Z_TEST * np.sqrt(MISSING*(1-MISSING)/(8*np.pi))
jitter_rms = W * S * JITTER * A / Z_TEST**2 * np.sqrt(3 / (16*np.pi))
# Sampling error of each rms is about one to two percent.
assert abs(vacancy_mc / vacancy_rms - 1) < 0.06
assert abs(jitter_mc / jitter_rms - 1) < 0.06

# Finite dipole-covered disc.
RADIUS = 50.0
disc_line = A * np.arange(-100, 101)
px, py = np.meshgrid(disc_line, disc_line)
inside = px**2 + py**2 <= RADIUS**2
disc_phi = pair_potential(px[inside], py[inside], Z_TEST).sum()
edge_fraction = Z_TEST / np.hypot(Z_TEST, RADIUS)
edge_direct = 1 - disc_phi / (W * S)
assert abs(edge_direct / edge_fraction - 1) < 0.05

# Short-circuited electrodes and a changed low-k permittivity.
T_BAR, T_LOW, EPS_CHANGED = 5.0, 30.0, 2.7
for eps in (EPS_LOW, EPS_CHANGED):
    zz, pp = solve_poisson(0, T_BAR, T_LOW, 0.01, eps, eps)
    slope_bar = (pp[1] - pp[0]) / (zz[1] - zz[0])
    slope_low = (pp[-1] - pp[-2]) / (zz[-1] - zz[-2])
    extracted_step = -slope_low * T_LOW - slope_bar * T_BAR
    assert abs(extracted_step / uniform_step(eps) - 1) < 1e-6
    expected_field = uniform_step(eps) / (T_LOW + T_BAR * eps / EPS_BAR)
    assert abs(-slope_low / expected_field - 1) < 1e-6
electrode_field = S / (T_LOW + T_BAR * EPS_LOW / EPS_BAR)
step_change = uniform_step(EPS_CHANGED) - S

# Anisotropic low-k film.
ANISOTROPY = 1.1
za, pa = solve_poisson(G1, 1.5, 1.5, 0.0005, EPS_LOW, ANISOTROPY * EPS_LOW)
i_near, i_far = np.argmin(abs(za - 0.3)), np.argmin(abs(za - 0.6))
aniso_rate = np.log(pa[i_near] / pa[i_far]) / (za[i_far] - za[i_near])
assert abs(aniso_rate / (G1 * np.sqrt(ANISOTROPY)) - 1) < 1e-3

print(f"Coulomb constant K: {COULOMB:.6f} V nm")
print(f"Lattice spacing a: {A:.2f} nm")
print(f"Charge q: {Q:.2f} e")
print(f"Charge distances h1, h2: {H_BAR:.3f}, {H_LOW:.3f} nm")
print(f"Dipole moment: {Q*(H_BAR+H_LOW):.4f} e nm")
print(f"Relative permittivities e1, e2: {EPS_BAR:.1f}, {EPS_LOW:.1f}")
print(f"Low-k share w: {W:.4f} (dimensionless)")
print(f"Uniform step S: {S:.5f} V")
print(f"Electron level shift, low-k minus barrier: {-S:.5f} eV")
print(f"Step from direct lattice sums: {far_step:.5f} V")
print(f"Uniform low-k part wS: {W*S:.5f} V")
print(f"Uniform barrier part -(1-w)S: {-(1-W)*S:.5f} V")
print(f"Largest Fourier/direct difference: {fourier_error:.1e} V")
print(f"Leading decay rate 2 pi/a: {G1:.4f} 1/nm")
print(f"Decay rate from direct sums: {decay_rate:.4f} 1/nm")
print(f"Decay length a/(2 pi): {1/G1:.5f} nm")
print(f"Bridge-site rate from direct sums: {bridge_rate:.4f} 1/nm")
print(f"Bridge-site asymptotic rate: {np.sqrt(2)*G1:.4f} 1/nm")
print(f"Finite-pair amplitude / point amplitude: {extent_factor:.4f}")
for z, direct, leading in zip(heights, direct_corr, leading_corr):
    print(f"Atop-hollow at z={z:.2f} nm, direct: {direct*1e3:.5f} mV")
    print(f"Atop-hollow at z={z:.2f} nm, leading: {leading*1e3:.5f} mV")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Thermal energy kT: {thermal*1e3:.3f} meV")
print(f"Height where leading corrugation energy is kT: {z_thermal:.4f} nm")
print(f"Height for disorder and edge estimates: {Z_TEST:.1f} nm")
print(f"Missing-dipole fraction: {MISSING:.2f}")
print(f"Vacancy rms, formula: {vacancy_rms*1e3:.3f} mV")
print(f"Vacancy rms, sampled: {vacancy_mc*1e3:.3f} mV")
print(f"Lateral displacement rms per axis: {JITTER:.3f} nm")
print(f"Displacement rms potential, formula: {jitter_rms*1e3:.3f} mV")
print(f"Displacement rms potential, sampled: {jitter_mc*1e3:.3f} mV")
print(f"Disc radius: {RADIUS:.0f} nm")
print(f"Disc potential deficit, formula: {edge_fraction*100:.3f} %")
print(f"Disc potential deficit, direct: {edge_direct*100:.3f} %")
print(f"Disc potential deficit: {edge_fraction*W*S*1e3:.3f} mV")
print(f"Changed low-k permittivity: {EPS_CHANGED:.1f}")
print(f"Resulting change of step: {step_change*1e3:.3f} mV")
print(f"In-plane/normal permittivity ratio: {ANISOTROPY:.2f}")
print(f"Anisotropic decay rate, numerical: {aniso_rate:.4f} 1/nm")
print(f"Barrier and low-k thicknesses: {T_BAR:.0f}, {T_LOW:.0f} nm")
print(f"Low-k field with shorted electrodes: {electrode_field*10:.4f} MV/cm")
print("PASS")
```

It prints:

```
Coulomb constant K: 1.439965 V nm
Lattice spacing a: 0.50 nm
Charge q: 0.20 e
Charge distances h1, h2: 0.050, 0.050 nm
Dipole moment: 0.0200 e nm
Relative permittivities e1, e2: 5.0, 3.0
Low-k share w: 0.6250 (dimensionless)
Uniform step S: 0.38603 V
Electron level shift, low-k minus barrier: -0.38603 eV
Step from direct lattice sums: 0.38603 V
Uniform low-k part wS: 0.24127 V
Uniform barrier part -(1-w)S: -0.14476 V
Largest Fourier/direct difference: 2.0e-13 V
Leading decay rate 2 pi/a: 12.5664 1/nm
Decay rate from direct sums: 12.5685 1/nm
Decay length a/(2 pi): 0.07958 nm
Bridge-site rate from direct sums: 17.6735 1/nm
Bridge-site asymptotic rate: 17.7715 1/nm
Finite-pair amplitude / point amplitude: 1.0671
Atop-hollow at z=0.25 nm, direct: 94.07831 mV
Atop-hollow at z=0.25 nm, leading: 89.00668 mV
Atop-hollow at z=0.50 nm, direct: 3.85051 mV
Atop-hollow at z=0.50 nm, leading: 3.84633 mV
Atop-hollow at z=1.00 nm, direct: 0.00718 mV
Atop-hollow at z=1.00 nm, leading: 0.00718 mV
Temperature: 300 K
Thermal energy kT: 25.852 meV
Height where leading corrugation energy is kT: 0.3484 nm
Height for disorder and edge estimates: 1.0 nm
Missing-dipole fraction: 0.05
Vacancy rms, formula: 5.244 mV
Vacancy rms, sampled: 5.284 mV
Lateral displacement rms per axis: 0.050 nm
Displacement rms potential, formula: 1.474 mV
Displacement rms potential, sampled: 1.480 mV
Disc radius: 50 nm
Disc potential deficit, formula: 2.000 %
Disc potential deficit, direct: 1.998 %
Disc potential deficit: 4.824 mV
Changed low-k permittivity: 2.7
Resulting change of step: 26.808 mV
In-plane/normal permittivity ratio: 1.10
Anisotropic decay rate, numerical: 13.1797 1/nm
Barrier and low-k thicknesses: 5, 30 nm
Low-k field with shorted electrodes: 0.1170 MV/cm
PASS
```
